End charge of a finite Rice–Mele chain and its Berry-phase polarization

**Question**

I have diagonalized a Rice–Mele chain of 60 cells with one spinless electron per cell. Site A has energy +Δ and site B has −Δ; the bond inside a cell is t1 and the bond between cells is t2. I use Δ = 1.4 eV, t1 = 2.0 eV, t2 = 1.2 eV, cell length a = 0.4 nm, and B sits at d = 0.46a to the right of A. Each A carries a core of charge +e and each B a core of charge zero.

I want the charge of the right end. If I add up all charges to the right of a cut in the middle, I get −0.0385e with the cut just left of an A site and −0.8229e with the cut just right of it. Which is the end charge? I was also told that it equals the bulk Berry-phase polarization modulo one electron, however the chain is terminated. How can a bulk integral know about an end that I am free to change, and is the claim true without conditions?

**Answer**

Neither number is the end charge, but together they contain it. For independent electrons without a macroscopic field, as in your chain, the claim is true under two conditions: the core charges must be integers, and the ends must be insulating, meaning that the Fermi level μ lies in the bulk gap and is separated from every level of the finite chain by a margin that does not shrink as the chain is lengthened. I count charge in units of e, so site i has q_i = Z_i − n_i, with Z_i the core charge and n_i the electron number.

**1. What the end charge is**

The macroscopic density is the microscopic one averaged over a window of one cell. A point charge q_i becomes a box of height q_i/a and width a. Integrating from a point x0 deep in the bulk to beyond the end collects the part of each box that lies right of x0:

Q_R = Σ_i q_i f(x_i),

where f(x) = (x − x0)/a + 1/2 when this lies between 0 and 1, f = 0 to the left of that ramp and f = 1 to its right. Moving x0 changes Q_R by minus the averaged density at x0. In the bulk that is the charge of one neutral cell divided by a, hence zero, so Q_R does not depend on x0.

Equivalently, Q_R is the average of your sharp-cut sum over cut positions spanning one cell. The sum is −0.8229 for cuts between an A and the next B, a fraction 0.46 of the cell, and −0.0385 for the other 0.54:

Q_R = 0.46 × (−0.8229) + 0.54 × (−0.0385) = −0.3993.

The jump between your two sums is the charge of an A site, q_A = 0.7844. Since the cell is neutral and B has no core, n_B = 0.7844.

**2. The bulk side**

Write a Bloch state as exp(ikna) c_j(k) on site j of cell n. The A in cell n is bonded to B in cell n by t1 and to B in cell n−1 by t2, so

Δ c_A + g c_B = ε c_A,  g = t1 + t2 exp(−ika),
g* c_A − Δ c_B = ε c_B.

The energies are ε = ±E with E² = Δ² + |g|² = Δ² + t1² + t2² + 2t1t2 cos ka. For positive bonds, |g| is smallest at ka = π, and the gap is 2√(Δ² + (t1 − t2)²) = 3.22 eV.

For the filled band, ε = −E, the first equation gives c_A = −g c_B/(E + Δ). Since |g|² = (E − Δ)(E + Δ), normalization reads

1 = |c_B|² [1 + (E − Δ)/(E + Δ)] = |c_B|² · 2E/(E + Δ).

Choosing c_B real and positive,

c_B = √((E + Δ)/2E),  c_A = −g/√(2E(E + Δ)).

For Δ > 0 these are analytic and periodic in k. (For Δ < 0, make c_A the real component instead.) The Wannier functions

w_m(n,j) = (a/2π) ∫ dk exp(ik(n − m)a) c_j(k)

therefore decay exponentially: shifting k into the complex plane, which periodicity allows, produces a factor exp(−η|n − m|). Being a unitary Fourier transform of the Bloch states, they are orthonormal and span the filled band.

Their centre follows from na exp(ikna) = −i∂_k exp(ikna). Integration by parts, with no boundary term because c_j is periodic, moves the derivative onto c_j, and Parseval's theorem gives

x_w = Σ |w_0(n,j)|² (na + x_j)
  = (a/2π) ∫ dk Σ_j [c_j* i∂_k c_j + x_j |c_j|²].

With u_j = exp(−ikx_j) c_j, the bracket summed over j is i⟨u|∂_k u⟩. Hence

x_w = aφ/2π,  φ = i∮⟨u|∂_k u⟩ dk,

which is the Berry phase. A change of gauge whose phase winds m times moves x_w by m cells.

For this model the integral is explicit. The real c_B gives (i/2)∂_k(c_B²), which integrates to zero. For c_A, the term from differentiating the real square root is imaginary. The full integral is real, because the imaginary part of i⟨u|∂_k u⟩ is half the derivative of the constant norm. What remains is −Im(g*∂_k g)/(2E(E + Δ)), with

g*∂_k g = (t1 + t2 exp(ika))(−ia t2 exp(−ika))
  = −ia[t2² + t1t2 exp(−ika)].

Its imaginary part is −a(t2² + t1t2 cos ka). With ⟨…⟩ the average over k,

x_w/a = ⟨(t2² + t1t2 cos ka)/(2E(E + Δ))⟩ + (d/a) n_B,
n_B = ⟨(1 + Δ/E)/2⟩.

Two limits check it. If t2 = 0, the first term vanishes and x_w = d n_B, the centre of an orbital shared by A at 0 and B at d. If t1 = 0, the first term is (E − Δ)/2E = n_A and x_w = a n_A + d n_B: B now shares its electron with the A of the next cell.

The polarization in one dimension is dipole per length, which is a charge:

P = (Σ_j Z_j x_j − x_w)/a = −x_w/a,

since the charged core sits at x = 0. Assigning an integer core to a neighbouring cell, or changing gauge, moves P by an integer. For your parameters x_w/a = 0.3993, so P = −0.3993 modulo 1, in agreement with section 1.

**3. Why the interior does not notice the end**

The density matrix of the finite chain is

ρ = (1/2πi) ∮ dz G(z),  G(z) = (z − H)⁻¹,

on a contour around the filled levels that crosses the real axis at μ. Let δ be the smallest distance from the contour to the spectrum of the finite or the infinite chain. Because the ends are insulating, the contour can be chosen so that δ stays above a fixed positive value however long the chain is.

Number the sites by s and let D be diagonal with entries exp(ηs). Then D⁻¹HD is H with its bonds multiplied by exp(±η), a change of norm at most 2t_max(exp(η) − 1), where t_max is the largest bond. Choose η so that this is at most δ/2. Then (z − D⁻¹HD)⁻¹ = D⁻¹GD has norm at most 2/δ. Its elements are exp(η(s′ − s)) G_ss′, so, using both signs of η,

|G_ss′| ≤ (2/δ) exp(−η|s − s′|).

Capping the exponent at a large value gives the same bound for the infinite chain.

Now restrict the infinite chain's resolvent to the sites of the finite chain and call it G0. For a column s′ in the interior, (z − H)G0 = 1 + B, where B has entries in rows at the ends alone, because H differs from the bulk there alone. Multiplying by G gives

G − G0 = −G B.

Each term runs from s to an end and from that end to s′, so it is exponentially small when both sites are deep inside. There ρ equals the bulk density matrix up to such terms.

The rate can be estimated. At energy ε in the gap the Bloch equation is solved by ka = π + iκ with

cosh κ = (Δ² + t1² + t2² − ε²)/(2t1t2).

Your clean chain has no end level in the gap, so the contour may cross at ε = 0, where cosh κ = 7.40/4.80 and κ = 1.00. From the middle of N cells to an end and back is N cells, which suggests an error of order exp(−κN). Chains of 12 and 24 cells miss P by 4.2×10⁻⁷ and 1.9×10⁻¹², a rate of 1.03 per cell. The 3% difference comes from the contour integral. At ε = iy the formula for cosh κ contains +y² in place of −ε², so κ grows as y² from its value at y = 0. For large N, integrating exp(−κN) over y then gives an extra factor N^(−1/2). Going from 12 to 24 cells, this adds (ln 2)/(2 × 12) = 0.03 to the rate per cell, which makes 1.03.

**4. Where the integer comes from**

Take the Wannier functions of a block of cells, from m1 to m, that contains x0 and whose edges are far from x0 and from both ends. By section 3, ρw_n is w_n up to exponentially small terms. Apply ρ to these functions and orthonormalize them; they are now occupied states of the finite chain, hardly changed. Subtract them:

R = ρ − Σ_n |w_n⟩⟨w_n|.

R is a projector onto the remaining occupied states. Near x0 it is negligible, because ρ there is the sum over all bulk Wannier functions, and those not subtracted are centred far away. Elements of R joining sites on opposite sides of x0 are negligible too: if both sites are near x0, for the reason just given; if not, because ρ and the subtracted sum both decay with separation.

So R splits into a left block and a right block. The right-hand block of R² = R says that R_r² − R_r is negligible. Every eigenvalue λ of R_r then satisfies λ(λ − 1) ≈ 0, so it is close to 0 or 1, and the trace of R_r is an integer N_R up to exponentially small terms. The end may rearrange its electrons as it likes, but it holds a whole number of them beyond the Wannier functions of the block.

It remains to count what the ramp f sees. Set y = (x − x0)/a + 1/2. Among the shifted positions x + na, one has y + n between 0 and 1 and contributes y + n; the m − n larger shifts up to m contribute 1 each; smaller shifts contribute 0. Hence

Σ_{n≤m} f(x + na) = y + m = (x − x0)/a + 1/2 + m.

Average this over |w_0|². Cells left of m1 may be included because f vanishes there, and R_r lives where f = 1. The electron number is

(x_w − x0)/a + 1/2 + m + N_R.

The cores of cells up to m, with Σ_j Z_j = 1, plus the total core charge M beyond cell m, give

(Σ_j Z_j x_j − x0)/a + 1/2 + m + M.

Subtracting,

Q_R = (Σ_j Z_j x_j − x_w)/a + M − N_R = P + M − N_R.

This answers your question about the bulk integral. The termination enters through M − N_R alone, an integer, and the fractional part is bulk property. Since the whole chain has integer charge, the left end has −P modulo 1.

**5. Changing the end**

I call your chain "up". Its mirror variant, "down", has t1 = 1.2 eV, t2 = 2.0 eV, d = 0.54a and x_w/a = 0.6007. Changing the right end and keeping the left end clean gives these charges in e (up; down):

- clean: −0.3993; −0.6007
- last B removed: +0.6007; +0.3993
- last B raised by 2 eV: −0.3993; +0.3993
- last bond reduced to 0.3 of its value: −0.3993; −0.6007
- adatom with core +1 (energy 0.3 eV, bond 1.0 eV): +0.6007; +0.3993
- last three cells disordered: −0.3993; −0.6007

The disorder shifts site energies by up to 1 eV and scales bonds by factors between 0.6 and 1.4. The charges hold for μ = 0, which in all twelve cases lies in a level-free window of at least 1.77 eV (the closest level, that of the raised B in "down", is 0.16 eV above μ), and the largest departure from P modulo 1 is 2×10⁻¹⁴.

The integers can be read off. Removing B takes away no core charge, yet Q_R rises by 1, so N_R has dropped by 1. The adatom raises M by 1 and Q_R by 1, so it has brought no electron with it.

Raising the last B matters for "down" because its clean end has a filled level in the gap, which the raised site lifts above μ. Try a state on B sites alone, with energy −Δ. The equation on each A site requires

t1 ψ_B(n) + t2 ψ_B(n − 1) = 0,

so the amplitude falls by t1/t2 = 0.6 per cell going inwards. The level sits at −1.40 eV, above the valence-band edge at −1.61 eV. Filled, it gives −0.6007; emptied by lowering μ, +0.3993.

**6. When the rule fails**

If that level is half filled, as in a metallic end, the charge is −0.1007, halfway between the two allowed values. The contour of section 3 would have to pass through a level, and the trace of R_r is no longer an integer. It is not enough for μ to lie between two levels either. In "down", raise the last B and lower the first A by the same amount, about 1.80 eV, tuned so that both end levels sit at zero. Tunnelling between the ends splits them by an amount that falls exponentially with length. With μ = 0 between them the filled level is shared equally by the two ends, and Q_R − P = 1/2. This is why the margin around μ must not shrink with length.

The other condition concerns cores. Put +1/2 on every site instead. A clean "up" end still has Q_R = P, with P recomputed for these cores, but removing the last B gives Q_R − P = +1/2: M falls by 1/2 while N_R falls by 1. "Modulo one electron, whatever the termination" needs integer cores.

**7. End charge is not spontaneous polarization**

Consider the symmetric chain, t1 = t2 = t and d = a/2. The numerator in x_w is t²(1 + cos ka) = |g|²/2, so the first term averages (E − Δ)/4E, which is n_A/2. The second is n_B/2. Thus x_w = a/2 and P = 1/2 modulo 1: a centrosymmetric chain with charged ends.

The spontaneous polarization is the change of P along a continuous path from this chain to yours. Along it the gap stays at or above 2Δ = 2.8 eV, so no integer is left open:

P_s = 0.5000 − 0.3993 = 0.1007e per chain.

With one chain per 0.4 nm × 0.4 nm, one e is 100.1 μC/cm². So P_s = 10.1 μC/cm², while the clean end carries −40.0 μC/cm².

**8. Beside a real ferroelectric**

Potassium niobate is a suitable comparison because its formal layer charges also alternate, KO being −1 and NbO₂ +1 per cell. Its cell is roughly 0.4 nm, its gap roughly 3 eV and its polarization a few tens of μC/cm². The model's P_s is on the low side. Its electrons are spinless; filling both spins and doubling the cores doubles P_s to 20.2 μC/cm², though the layer charges then no longer match. The bonds are round values with a deliberately strong contrast, not a fit to the crystal.

A bare film would break the assumption that there is no macroscopic field. An array of clean, uncompensated ends would produce 452 MV/cm in vacuum, or 90 MV/cm with an assumed electronic permittivity of 5. The potential drop would then use up the 3.22 eV gap within 0.36 nm, less than one cell. The model's own response to a field, given below, corresponds to a permittivity of only 2.4, which gives 189 MV/cm and 0.17 nm. In a film several cells thick, electrons would move from one end to the other, so these end charges could not persist. The result therefore describes bound charge at zero macroscopic field, with electrodes or adsorbed ions supplying the opposite charge. At the negative right end, ions of charge +e on about 40% of the chains would do so, and the left end needs as many of charge −e; the integer rule then holds chain by chain, not for the average over chains.

Interaction between the electrons and motion of the atoms are also left out, and their effects are not estimated here. Four other effects are small for these numbers. With the sites held fixed, a field of 1 MV/cm induces 0.12 μC/cm², about 1% of P_s. The estimated interband tunnelling factor at that field is exp(−128), and the bulk thermal factor at 300 K, with μ at midgap, is exp(−62); an end level near μ is far more exposed, and the raised B of "down", 0.16 eV above μ = 0, gives about exp(−6). Sideways hopping of 0.1 eV, of opposite sign on A and B, shifts P by 0.11 μC/cm². For weak hopping this shift grows roughly as the square of the hopping, and it is small only for weakly coupled chains; in potassium niobate the sideways bonds are comparable with those along the chain, and the estimate does not carry over. The numerical output below lists the values used here.

Numbers as computed

```
cell length 0.40 nm; one e per chain = 100.14 uC/cm2
delta = 1.40 eV; finite chain of 60 cells
up: t1 = 2.00 eV, t2 = 1.20 eV, d/a = 0.46, gap = 3.2249 eV
down: t1 = 1.20 eV, t2 = 2.00 eV, d/a = 0.54, gap = 3.2249 eV
up: x_w/a = 0.399328 (integral), 0.399328 (Berry phase)
up: P = -0.399328 e = -39.99 uC/cm2, mod one e
down: x_w/a = 0.600672 (integral), 0.600672 (Berry phase)
down: P = -0.600672 e = -60.15 uC/cm2, mod one e
right end: charge (e), integer Q-P, level-free window (eV)
  up   clean               -0.399328 +0 3.229
  up   B removed           +0.600672 +1 3.014
  up   B raised 2 eV       -0.399328 +0 2.394
  up   last bond x 0.3     -0.399328 +0 2.951
  up   adatom, core +1     +0.600672 +1 2.104
  up   3 cells disordered  -0.399328 +0 2.743
  down clean               -0.600672 +0 2.800
  down B removed           +0.399328 +1 3.014
  down B raised 2 eV       +0.399328 +1 1.771
  down last bond x 0.3     -0.600672 +0 2.800
  down adatom, core +1     +0.399328 +1 2.280
  down 3 cells disordered  -0.600672 +0 2.240
largest departure from P mod e: 2.0e-14 e
8 random chains, largest departure from Berry phase: 2.8e-07 e
sharp cut before/after an A site: -0.0385, -0.8229 e
error for 12, 24 cells: 4.22e-07, 1.88e-12 e
decay rate per cell: measured 1.027, predicted 0.999
down, clean: right-end level at -1.4000 eV
  charge filled -0.6007, half -0.1007, empty +0.3993 e
cores e/2: Q-P = +0.0000 e clean, +0.5000 e B removed
symmetric chain: x_w/a = 0.5000, gap = 2.800 eV
spontaneous polarization (up): 0.1007 e = 10.08 uC/cm2
same with both spins and doubled cores: 20.16 uC/cm2
bare clean ends, permittivity 1: field 451.6 MV/cm, gap used up in 0.071 nm
bare clean ends, permittivity 5: field 90.3 MV/cm, gap used up in 0.357 nm
induced by 1 MV/cm: 0.00123 e = 0.123 uC/cm2
interband tunnelling at 1 MV/cm: exp(-128)
thermal excitation at 300 K: exp(-62.4)
side hopping +/-0.1 eV (A/B) changes P by +0.111 uC/cm2
```
